# Detailed balance, H-theorem and equilibrium for a gas with internal levels

I consider a dilute, spatially homogeneous gas of identical molecules of mass $m$, without external fields. Level $i$ has energy $E_i$ and degeneracy $g_i$. The function $f_i(\mathbf c,t)$ is the number density in velocity space of all molecules in level $i$, summed over its $g_i$ substates, which I take as equally populated. The number density of the level is $n_i=\int f_i\,d^3c$, and $n=\sum_i n_i$.

A collision $ij\to kl$ takes molecule 1 from $i$ to $k$ and molecule 2 from $j$ to $l$. I follow the molecules by these labels and leave out exchange scattering of identical particles. The relative velocity is $\mathbf u=\mathbf c-\mathbf c_1$ before and $\mathbf u'$ after the collision, and $\chi$ is the angle between them. The differential cross section $\sigma_{ij}^{kl}(u,\chi)$ is averaged over initial substates and summed over final ones. A prime on a distribution means that it is taken at a velocity after the collision.

## Problem 1. Kinematics and the collision measure

**Task.** Relate $u'$ to $u$, and find how the volume element of a colliding pair changes in a collision.

**Solution.** I use the centre-of-mass velocity $\mathbf G=(\mathbf c+\mathbf c_1)/2$. The kinetic energy of the pair is

$$\frac m2(c^2+c_1^2)=mG^2+\frac m4u^2 .$$

Momentum conservation fixes $\mathbf G$. With $\Delta E=E_k+E_l-E_i-E_j$, energy conservation gives

$$u'^2=u^2-\frac{4\Delta E}{m}.$$

If $\Delta E>0$, the collision needs $u>u_{\rm th}=\sqrt{4\Delta E/m}$, and I set the cross section to zero below this threshold.

Differentiating at fixed $\Delta E$ gives $u'\,du'=u\,du$. For each Cartesian component the map $(c,c_1)\to(G,u)$ has a determinant of magnitude 1, so

$$d^3c\,d^3c_1=d^3G\,u^2\,du\,d\Omega ,$$

where $d\Omega$ is the solid angle of $\mathbf u$. In the same way $d^3c'\,d^3c_1'=d^3G\,u'^2\,du'\,d\Omega'$. Dividing the two elements and using $u\,du=u'\,du'$, I obtain

$$\frac{d^3c\,d^3c_1\,d\Omega'}{u}=\frac{d^3c'\,d^3c_1'\,d\Omega}{u'} .\tag{1}$$

The velocity volume of the pair is thus not conserved in an inelastic collision. The factor $u/u'$ has to be met by the cross sections.

## Problem 2. Detailed balance of the cross sections

**Task.** Derive the relation between $\sigma_{ij}^{kl}$ and $\sigma_{kl}^{ij}$ from time-reversal symmetry.

**Solution.** Let $a$ be a pair of substates of levels $i,j$, and $b$ a pair of substates of $k,l$. With the scattering amplitude $F$ for plane waves, the cross section from $a$ to $b$ is the ratio of outgoing to incoming flux,

$$\sigma_{a\to b}=\frac{u'}{u}\,|F(b,\mathbf u'\leftarrow a,\mathbf u)|^2 .$$

For a Hamiltonian that is invariant under time reversal,

$$|F(b,\mathbf u'\leftarrow a,\mathbf u)|=|F(\tilde a,-\mathbf u\leftarrow\tilde b,-\mathbf u')| ,$$

where the tilde marks the time-reversed substate. Time reversal permutes the substates within a level, in a basis of magnetic substates by changing the sign of $M$. A sum over all substates therefore absorbs the tildes.

After this sum, rotational invariance leaves a dependence on the speeds and on $\chi$. The angle between $-\mathbf u'$ and $-\mathbf u$ is again $\chi$. Calling the common sum $A=\sum_{a,b}|F|^2$, I have

$$\sigma_{ij}^{kl}(u,\chi)=\frac{u'}{u}\frac{A}{g_ig_j},\qquad
\sigma_{kl}^{ij}(u',\chi)=\frac{u}{u'}\frac{A}{g_kg_l}.$$

Eliminating $A$ gives detailed balance:

$$g_ig_j\,u^2\sigma_{ij}^{kl}(u,\chi)=g_kg_l\,u'^2\sigma_{kl}^{ij}(u',\chi).\tag{2}$$

Multiplying (1) by (2) on both sides, I find that the weighted collision measure is the same for a collision and its inverse:

$$g_ig_j\,u\,\sigma_{ij}^{kl}\,d^3c\,d^3c_1\,d\Omega'=g_kg_l\,u'\,\sigma_{kl}^{ij}\,d^3c'\,d^3c_1'\,d\Omega .\tag{3}$$

## Problem 3. The kinetic equation and the H-theorem

**Task.** Write the Wang Chang-Uhlenbeck equation and show that

$$H=\sum_i\int f_i\ln\frac{f_i}{g_i}\,d^3c$$

never increases in the isolated gas.

**Solution.** I assume molecular chaos, so that the pair density is a product of one-particle distributions. The argument of the logarithm is understood to be divided by a fixed unit of $f$. A change of that unit adds a constant multiple of $n$ to $H$.

Collisions $ij\to kl$ remove molecules from $(i,\mathbf c)$ at a rate set by $f_if_{j1}\,u\,\sigma_{ij}^{kl}$, where the index 1 marks the velocity $\mathbf c_1$. Inverse collisions supply $f_k'f_{l1}'\,u'\sigma_{kl}^{ij}\,d^3c'\,d^3c_1'\,d\Omega$. I rewrite the supply with (3) and obtain

$$\frac{\partial f_i}{\partial t}=\sum_{jkl}\int\!\!\int\left(\frac{g_ig_j}{g_kg_l}f_k'f_{l1}'-f_if_{j1}\right)u\,\sigma_{ij}^{kl}\,d\Omega'\,d^3c_1 .\tag{4}$$

The population per substate, $\varphi_i=f_i/g_i$, makes the bracket symmetric. With $X=\varphi_i\varphi_{j1}$ and $X'=\varphi_k'\varphi_{l1}'$, it equals $g_ig_j(X'-X)$. I write $dw$ for the measure in (3).

For a test function $\psi_i(\mathbf c)$, equation (4) gives

$$\sum_i\int\psi_i\frac{\partial f_i}{\partial t}\,d^3c=\sum_{ijkl}\int\psi_i\,(X'-X)\,dw .$$

I now relabel the sum in two ways:

- Interchanging the two molecules leaves $dw$, $X$ and $X'$ unchanged and turns $\psi_i$ into $\psi_{j1}$.
- Interchanging the collision with its inverse leaves $dw$ unchanged by (3), reverses the sign of $X'-X$, and turns $\psi_i$ into $\psi_k'$.

Both together turn $\psi_i$ into $\psi_{l1}'$ with the reversed sign. The average of the four equal expressions is

$$\sum_i\int\psi_i\frac{\partial f_i}{\partial t}\,d^3c=\frac14\sum_{ijkl}\int(\psi_i+\psi_{j1}-\psi_k'-\psi_{l1}')(X'-X)\,dw .\tag{5}$$

The choices $\psi_i=1$, $m\mathbf c$ and $mc^2/2+E_i$ make the first bracket vanish. Number, momentum and total energy are therefore conserved.

For $H$ I assume that the $f_i$ are positive and that the integrals converge. Then

$$\frac{dH}{dt}=\sum_i\int(\ln\varphi_i+1)\frac{\partial f_i}{\partial t}\,d^3c ,$$

and the term with 1 drops out by number conservation. Setting $\psi_i=\ln\varphi_i$ in (5) gives

$$\frac{dH}{dt}=-\frac14\sum_{ijkl}\int(\ln X'-\ln X)(X'-X)\,dw\le0 .\tag{6}$$

The sign follows because the logarithm increases with its argument, so the two brackets have the same sign. They vanish together when $X'=X$.

The division by $g_i$ in $H$ matters here: it makes the logarithm depend on the same quantities $\varphi_i$ that detailed balance puts into the collision bracket.

## Problem 4. The stationary state

**Task.** Find all positive, continuous stationary distributions. Assume that elastic collisions $ij\to ij$ have a positive cross section for every pair of levels, all $u>0$ and all angles. Assume also that a chain of transitions $i+j\to k+j$, in which one molecule changes level, links all levels.

**Solution.** In a stationary state $dH/dt=0$, so (6) requires $X'=X$ for every collision that occurs. Thus $\ln\varphi_i+\ln\varphi_{j1}$ is conserved in each of them.

I first use elastic collisions within one level. By the Boltzmann-Gronwall theorem, a continuous function of velocity whose pair sum is conserved in all elastic collisions is a combination of $1$, $\mathbf c$ and $c^2$. Hence

$$\ln\varphi_i=a_i+\mathbf b_i\cdot\mathbf c-\beta_i\frac{mc^2}{2}.$$

In an elastic collision between levels $i$ and $j$, one molecule gains the momentum and kinetic energy that the other loses. Conservation for all such collisions forces $\mathbf b_i=\mathbf b_j=\mathbf b$ and $\beta_i=\beta_j=\beta$. The density is finite for $\beta>0$, and I define the temperature by $\beta=1/k_BT$.

Next I use $i+j\to k+j$. The terms in $\mathbf b$ cancel by momentum conservation. The kinetic energy of the pair falls by $E_k-E_i$, so $X'=X$ becomes

$$a_i-a_k=\frac{E_k-E_i}{k_BT}.$$

Therefore $a_i+E_i/k_BT$ has the same value along the whole chain. A resonant exchange $i+j\to j+i$ would not supply this condition, because $a_i+a_j$ stands on both sides. 

I set $\mathbf b=m\mathbf V/k_BT$, complete the square with $\mathbf C=\mathbf c-\mathbf V$, and normalise:

$$f_i=n\,\frac{g_i}{Z}\left(\frac{m}{2\pi k_BT}\right)^{3/2}\exp\left[-\frac{mC^2/2+E_i}{k_BT}\right],\qquad Z=\sum_ig_ie^{-E_i/k_BT}.\tag{7}$$

The mean of $mC^2/2$ is $\frac32k_BT$. Conversely, (7) gives $X'=X$ in every collision by conservation of momentum and energy, so it makes the right side of (4) vanish. Integration over velocity yields the level populations

$$\frac{n_k}{n_i}=\frac{g_k}{g_i}\,e^{-(E_k-E_i)/k_BT}.\tag{8}$$

One temperature thus governs both the velocities and the internal levels.

## Problem 5. Forward and reverse rate coefficients

**Task.** The velocities in all levels follow Maxwell distributions with common $T$ and $\mathbf V$, while the level populations are arbitrary. Find the ratio of the rate coefficients of a transition and its inverse.

**Solution.** The kinetic energy from Problem 1 separates the product of two Maxwell distributions into factors for $\mathbf G$ and $\mathbf u$. The relative speed has the distribution

$$P(u)=4\pi u^2\left(\frac{m}{4\pi k_BT}\right)^{3/2}e^{-mu^2/4k_BT}.$$

With $Q_{ij}^{kl}(u)=\int\sigma_{ij}^{kl}\,d\Omega'$, the rate coefficient is

$$k_{ij}^{kl}=\int u\,Q_{ij}^{kl}(u)\,P(u)\,du .$$

The integrand contains $u^2Q_{ij}^{kl}\;u\,du\;e^{-mu^2/4k_BT}$. I replace its three factors in turn:

1. By (2), integrated over angle, $u^2Q_{ij}^{kl}=\dfrac{g_kg_l}{g_ig_j}\,u'^2Q_{kl}^{ij}(u')$.
2. By Problem 1, $u\,du=u'\,du'$.
3. By energy conservation, $e^{-mu^2/4k_BT}=e^{-\Delta E/k_BT}\,e^{-mu'^2/4k_BT}$.

What remains is the integral for the inverse process, so

$$\frac{k_{ij}^{kl}}{k_{kl}^{ij}}=\frac{g_kg_l}{g_ig_j}\,e^{-\Delta E/k_BT}.\tag{9}$$

Here $\Delta E$ and the degeneracies belong to the pair. If the partner keeps its level, $l=j$, its degeneracy cancels and the ratio becomes $(g_k/g_i)\,e^{-(E_k-E_i)/k_BT}$. The shape of the cross section has dropped out.

## Problem 6. Para-H₂, J = 0 to 2, at 100 K

**Task.** Evaluate the ratio of upward to downward rate coefficients and the equilibrium populations.

**Solution.** In para-H₂ the total nuclear spin is zero. Exchange antisymmetry of the two protons then leaves the even rotational levels in the electronic and vibrational ground state, with $g_J=2J+1$. I use a two-level model with $J=0$ and $J=2$, hence $g_0=1$ and $g_2=5$. The level spacing $\Delta=E_2-E_0$ is an assumed parameter of the model, 44 meV. The molecular mass is 2.016 amu.

At 100 K the reduced spacing is $\Delta/k_BT=$ 5.11. For a collision in which the partner keeps its level, (9) gives

$$r=\frac{k_{\rm up}}{k_{\rm down}}=5\,e^{-\Delta/k_BT},$$

which is 0.0303. The degeneracy favours the upper level by a factor of 5, but the exponential outweighs it. If both molecules go from $J=0$ to $J=2$ in one collision, the ratio to the inverse process is $5^2e^{-2\Delta/k_BT}=r^2$, or 9.18 × 10⁻⁴.

The equilibrium fraction in $J=2$ follows from (8):

$$x_{\rm eq}=\frac{r}{1+r},$$

which is 2.94 percent.

To see the rates themselves, I assume a constant downward cross section $Q_{\rm down}=$ 0.01 Å$^2$, the same for both partner levels. Detailed balance then fixes the upward one above threshold:

$$Q_{\rm up}(u)=5\,Q_{\rm down}\left(1-\frac{u_{\rm th}^2}{u^2}\right),\qquad u_{\rm th}=\sqrt{\frac{4\Delta}{m}} .$$

The threshold speed is 2900 m/s, above the mean relative speed $\bar u=4\sqrt{k_BT/\pi m}$ of 1450 m/s. The coefficients of the model are

| Coefficient | Expression | Value in cm³/s |
|---|---|---|
| $k_{\rm down}$ | $Q_{\rm down}\,\bar u$ | 1.45 × 10⁻¹³ |
| $k_{\rm up}$ | $r\,k_{\rm down}$ | 4.39 × 10⁻¹⁵ |

Direct integration of $u\,Q_{\rm up}P$ from the threshold upward reproduces the second row.

## Problem 7. Relaxation of the para-H₂ model and the fall of H

**Task.** (a) Find the relaxation time at 100 K and 10 Pa when the translational temperature is held fixed. (b) Let an isolated gas start with all molecules in $J=0$ and end in equilibrium at 100 K. Find its initial temperature and the change of $H$. (c) Decide whether $H$ must also fall in case (a).

**Solution.** I keep the two levels and the cross sections of Problem 6 and set all other inelastic cross sections to zero. The velocities are Maxwellian with a common temperature, and $x=n_2/n$.

**(a)** Each molecule meets partners of total density $n=p/k_BT$, so

$$\frac{dx}{dt}=n\left[k_{\rm up}(1-x)-k_{\rm down}x\right],\qquad \tau=\frac{1}{n(k_{\rm up}+k_{\rm down})}.$$

The deviation $x-x_{\rm eq}$ decays as $e^{-t/\tau}$, with $\tau=$ 0.925 ms in this model.

**(b)** In the isolated gas, excitation is paid for by translation. With initial temperature $T_0$ and current temperature $T$,

$$\frac32k_BT_0=\frac32k_BT+x\Delta .$$

For a final state at 100 K with $x=x_{\rm eq}$, this gives $T_0=$ 110 K.

Inserting Maxwell distributions into $H$ gives, per molecule and relative to the initial state,

$$\frac{H-H_0}{n}=(1-x)\ln(1-x)+x\ln\frac x5-\frac32\ln\frac{T}{T_0}.$$

The first two terms are the contribution of the levels, and the last is the cost of cooling the translation. Their sum at the end is −0.0369, so $H$ has fallen although the gas has cooled.

I can also follow the path. Since $dT/dx=-2\Delta/3k_B$ at fixed energy,

$$\frac1n\frac{dH}{dx}=\ln\frac{x}{5(1-x)}+\frac{\Delta}{k_BT}.$$

This derivative increases with $x$, because the logarithm grows and $T$ falls, and it vanishes where $x/(1-x)=5e^{-\Delta/k_BT}$. The minimum of $H$ at fixed energy is therefore the equilibrium of (8). Below it $dx/dt>0$ and $dH/dx<0$; above it both signs are reversed. Either way $dH/dt<0$ until equilibrium is reached.

**(c)** At fixed translational temperature the gas exchanges energy with a reservoir, and the last term of $dH/dx$ is absent:

$$\frac1n\frac{dH}{dt}=\ln\frac{x}{5(1-x)}\,\frac{dx}{dt}.$$

For $x_{\rm eq}<x<5/6$ both factors are negative, so $H$ rises while the excess $J=2$ population decays. The quantity that falls in this case is $H/n+x\Delta/k_BT$, whose derivative restores the missing term. The theorem $dH/dt\le0$ thus belongs to the isolated gas, while the ratio $k_{\rm up}/k_{\rm down}=5e^{-\Delta/k_BT}$ holds in both cases at the current translational temperature.